# Selecting lattice Monte Carlo events with factor-of-two rate bins and rejection

Suppose you must estimate how long a silicon precursor has to be dosed onto hydroxylated silica in atomic layer deposition. The surface is amorphous, so each OH group has its own barriers. You must decide whether to keep them all or to round them into a few classes so that the simulation runs fast enough. The decision hangs on the cost of selecting one event from a list of unequal rates. If that cost does not grow with the length of the list, the disorder can stay.

## What the selection must deliver

Let the present configuration allow $N$ events with rates $r_i>0$, each a memoryless process independent of the others, and let $R=\sum_i r_i$. The probability that nothing has happened by time $t$ is $\prod_i e^{-r_it}=e^{-Rt}$. The probability that the first event is $i$ and falls between $t$ and $t+dt$ is therefore

$$
r_i e^{-Rt}\,dt=\frac{r_i}{R}\;\bigl(R e^{-Rt}\,dt\bigr).
$$

The expression factorizes, so the identity of the event and the waiting time can be drawn separately. The event must be chosen with probability $r_i/R$. The time is $t=-\ln u/R$ with $u$ uniform between 0 and 1, because $t>s$ means $u<e^{-Rs}$, which has probability $e^{-Rs}$.

## Three simple schemes and their faults

**Scan the list.** Draw a number between 0 and $R$ and add up rates until the sum passes it. This is correct, but for a list in random order it visits about $N/2$ entries. Doubling the surface area doubles the cost of each event, and also the number of events per unit of simulated time.

**Reject against one ceiling.** Draw an event uniformly and accept it with probability $r_i/r_{\max}$. One trial succeeds with probability $\sum_i (1/N)(r_i/r_{\max})=R/(Nr_{\max})$, so the mean number of trials is $Nr_{\max}/R$. This is small when all rates are similar. It is ruinous when one mobile molecule shares the surface with hundreds of slow adsorption events.

**Group equal rates.** If there are few distinct rates, choose a class by its total rate and then any member uniformly. No rejection is needed. With site disorder, however, nearly every event forms its own class, and the scan is back.

The second scheme fails because the rates under one ceiling are too unequal, the third because it demands that they be equal. Rates within a factor of two of each other are enough.

## The bins

Put event $i$ in bin $b$ if

$$
2^{b-1}\le r_i<2^b ,
$$

with rates expressed as numbers in a fixed unit, here s$^{-1}$. Bin $b$ has $n_b$ members, total rate $R_b$ and ceiling $c_b=2^b$. Zero rates are not stored. Choose a bin with probability $R_b/R$. Then stay in that bin: draw a member uniformly, accept it with probability $r_i/c_b$, and repeat until one is accepted.

In one trial, member $i$ is drawn and accepted with probability $r_i/(n_bc_b)$. Summing over members gives the probability that the trial succeeds,

$$
a_b=\frac{R_b}{n_bc_b},\qquad \tfrac12\le a_b<1 .
$$

The lower limit holds because every member has $r_i\ge c_b/2$, and the upper because every member has $r_i<c_b$. Event $i$ can be accepted at the first trial, or after one rejection, or after two, and so on:

$$
P(i|b)=\frac{r_i}{n_bc_b}\sum_{m=0}^{\infty}(1-a_b)^m
=\frac{r_i}{n_bc_b}\,\frac{1}{a_b}=\frac{r_i}{R_b}.
$$

Multiplying by the bin probability gives $P(i)=(R_b/R)(r_i/R_b)=r_i/R$, as required. The ceiling has cancelled: it affects the cost and not the distribution.

The instruction to stay in the bin matters. If the bin were redrawn with probability $R_b/R$ after each rejection, one trial would accept $i$ with probability

$$
\frac{R_b}{R}\,\frac{r_i}{n_bc_b}=\frac{r_i}{R}\,a_b .
$$

Events in bins with high acceptance would be favoured, by a factor of up to two. Redrawing becomes correct if bins are chosen in proportion to $n_bc_b$ instead. With $C=\sum_b n_bc_b$, a trial then accepts $i$ with probability $(n_bc_b/C)(r_i/n_bc_b)=r_i/C$, which has the right proportions.

## Why two trials suffice on average

Let $M$ be the number of trials. In bin $b$, more than $m$ trials are needed if the first $m$ all fail, which has probability $(1-a_b)^m$. The mean of a positive integer is the sum over $m\ge0$ of the probability that it exceeds $m$, so the mean in bin $b$ is $\sum_m(1-a_b)^m=1/a_b$. Averaging over the chosen bin,

$$
\langle M\rangle=\sum_b\frac{R_b}{R}\,\frac{n_bc_b}{R_b}
=\frac{1}{R}\sum_b n_bc_b\le 2 ,
$$

where the last step uses $n_bc_b\le2R_b$. Equality requires every rate to lie on the lower edge of its bin. The bound concerns the mean. A single selection has no fixed limit, but since $1-a_b\le\frac12$ in every bin, $P(M>m)\le2^{-m}$.

Take the rates 1.0, 1.5, 1.9, 2.0, 3.7, 10.0 and 11.0 s$^{-1}$, with $R=31.1$ s$^{-1}$. Three lie below the ceiling 2, two below 4 and two below 16, so

$$
\langle M\rangle=\frac{3\cdot2+2\cdot4+2\cdot16}{31.1}=\frac{46}{31.1}=1.479 .
$$

The event with rate 10.0 s$^{-1}$ is reached with probability $(21/31.1)(10/21)=0.3215$. Summing the rejection series trial by trial gives the same two numbers.

For rates spread evenly in $\ln r$, as a broad distribution of barriers roughly produces, the mean rate in a bin is

$$
\bar r=\frac{\int_{c/2}^{c} r\,dr/r}{\int_{c/2}^{c}dr/r}=\frac{c/2}{\ln2},
$$

and the mean number of trials is $c/\bar r=2\ln2=1.386$. Sampling such catalogues over 20 factors of two gave 1.438 trials for 1000 events and 1.391 for 100,000, with 20 bins in both. The larger list costs no more trials. When all rates were put on lower edges, the sampled mean was 1.999, the worst case.

Is two the best width? With bins spanning a factor $\beta$, the same argument bounds the mean by $\beta$. For rates even in $\ln r$ it gives $\bar r=(c-c/\beta)/\ln\beta$, hence $\beta\ln\beta/(\beta-1)$ trials. Going from $\beta=2$ to $\beta=4$ raises this from 1.39 to 1.85 and halves the number of bins, so the optimum depends on the relative cost of a trial and a bin visit. A factor of two has the convenience that the bin index is the binary exponent of the stored rate, and no logarithm is computed.

## The cost that remains

The bound does not count the search for the bin. The bin index is $\lfloor\log_2r\rfloor+1$, and the difference of two integer parts is less than the difference of the numbers plus one. Counting both end bins, the number $G$ of occupied bins obeys

$$
G\le\log_2\frac{r_{\max}}{r_{\min}}+2 .
$$

A plain scan over bins thus costs a number of steps set by the span of rates. It is independent of $N$ if the span stays fixed as the surface grows. A random barrier distribution with unbounded tails slowly widens the span on larger surfaces, and the statement then holds approximately.

After an event, some rates change. To remove a member from a bin, move the last member into its place and shorten the list by one. To insert it elsewhere, append it. Both take constant time if each event's position is stored, and $R_b$ is corrected in the same step. On a square lattice with nearest-neighbour interactions, a hop affects the two sites involved and their six other neighbours, whatever the size of the lattice. Long-range interactions would alter many rates per event and destroy this advantage. When a bin becomes empty it is deleted, so that no rounding residue is left as a false rate.

## Rejections take no time

Rejection suggests a tempting error: advancing the clock by a time of mean $1/R$ at every trial. The derivation of the waiting time contains no trials; they are a device for choosing among events once it is known that one occurs. The faulty clock lengthens the mean waiting time by the factor $\langle M\rangle$ in each configuration.

The variant that redraws bins by $n_bc_b$ does admit a clock that runs on trials, but with mean $1/C$. Trials then occur at rate $C$ and succeed with probability $R/C$, so accepted events occur at rate $C(R/C)=R$.

A surface small enough to solve without sampling tests the selection and the clock together. Four sites, each empty, holding an intact molecule or reacted, have $3^4=81$ states. With $Q$ the matrix of transition rates among the 80 unfinished states, including their total exit rates as negative diagonal elements, the mean times $\tau$ to complete reaction solve $Q\tau=-1$. The surface model is the one described next, with arrivals made 1000 times faster so that neighbours interact often. The exact mean time from the empty surface is 116.8 µs; 1000 simulated runs gave $116.1\pm2.2$ µs (one standard error). The mean number of hops is 43.4, against $44.7\pm0.9$ simulated. The faulty clock gave 159 µs, too long by 36% of the exact value.

## A precursor dose on silica

The example is the first half-cycle of SiO$_2$ deposition from di-isopropylaminosilane at 573 K (300 °C) and 0.1 Torr. A periodic lattice of $40\times40$ OH sites has spacing 0.5 nm. A molecule may arrive at an empty site, leave, hop to an empty neighbour, or react irreversibly and leave a SiH$_3$ group. With $n_i$ occupied neighbours and $k_BT=0.0494$ eV, the rates are

$$
\begin{aligned}
k_{\rm arrive}&=FA\,s\,e^{-(e_i+wn_i)/k_BT}, & k_{\rm leave}&=\nu e^{-(E_d+b_i+e_i)/k_BT},\\
k_{\rm react}&=\nu e^{-(E_r+b_i)/k_BT}, & k_{\rm hop}&=\nu e^{-(E_h+b_i-wn_i)/k_BT}.
\end{aligned}
$$

Here $F=P/\sqrt{2\pi mk_BT}$ is the impact flux at pressure $P$ for molecular mass $m$, $A$ the area per site, $s=0.01$ the share of impacts that find the site accessible, and $\nu=10^{13}$ s$^{-1}$. The barriers are $E_d=0.90$, $E_r=0.95$ and $E_h=0.83$ eV. The offsets $b_i$ (binding) and $e_i$ (entry) are Gaussian with standard deviation 0.05 eV. Each occupied neighbour raises a molecule's energy by $w=0.03$ eV. It raises the bottlenecks for entry and reaction equally, so $w$ cancels from leaving and reacting. The hopping saddle is not raised, so crowding speeds hops.

Hops must obey detailed balance. A hop from $i$ to $j$ changes the energy by $\Delta E=(-b_j+wn_j)-(-b_i+wn_i)$, with $n_j$ counted after $i$ is vacated. The ratio of forward to backward rate is $e^{-(b_i-wn_i-b_j+wn_j)/k_BT}=e^{-\Delta E/k_BT}$, as required.

The flux gives $3.20\times10^4$ impacts per site per second, hence a typical arrival rate of 320 s$^{-1}$. A molecule on a typical site without neighbours leaves at $1.22\times10^5$, reacts at $4.43\times10^4$ and hops at $5.03\times10^5$ s$^{-1}$ in each direction.

At half reaction, in a configuration with one intact molecule present, the list held 803 events with 802 distinct rates. Equal-rate classes would have saved one entry. The events fell into 13 bins:

- 799 arrivals in ten bins between 2 and 2048 s$^{-1}$, with total rate $1.13\times10^5$ s$^{-1}$;
- one reaction at $5.70\times10^4$ s$^{-1}$ and one departure at $1.24\times10^5$ s$^{-1}$;
- two hops with total rate $4.36\times10^6$ s$^{-1}$.

The two hops carry 94% of $R=4.65\times10^6$ s$^{-1}$. Each has rate $2.18\times10^6$ s$^{-1}$, just above the lower edge $2.10\times10^6$ of its bin, so that bin needs 1.92 trials. This pulls the mean for the whole list up to 1.88. A single ceiling would need

$$
\frac{Nr_{\max}}{R}=\frac{803\times2.18\times10^6}{4.65\times10^6}\approx376
$$

trials. The hop rate can be traced. The reaction rate is 1.286 times its typical value, which gives $e^{-b_i/k_BT}$. Two open directions mean two occupied neighbours, which contribute $e^{0.06/0.0494}=3.37$. The product $5.03\times10^5\times1.286\times3.37$ is $2.18\times10^6$ s$^{-1}$.

For a list this short, a binary tree of partial sums would also be quick, with 10 levels against 13 bins. The bins gain as $N$ grows at fixed span, since the tree gains a level with each doubling.

The whole run to 90% reaction took 91,785 events with 1.439 trials each; the formula for $\langle M\rangle$, averaged over the configurations visited, gives 1.435. The longest selection took 14 trials. The tail bound allows up to $91785/2^{13}\approx11$ selections of that length or more on average. The actual acceptance probabilities give about one per run, so this is no anomaly.

Hops made up 82% of the events. Efficient selection makes each event cheap but does not reduce their number: lowering the hop barrier by 0.1 eV would make each hop 7.6 times faster, and an even larger share of the work would go into molecules wandering between reactions.

## Reading the dose time

Half the sites had reacted after 15.5 ms and 90% after 176 ms. If all sites reacted independently at one constant rate, the ratio of these times would be $\ln10/\ln2=3.3$; here it is 11. The main cause is crowding: a site with four occupied neighbours receives arrivals $e^{0.12/0.0494}\approx11$ times more slowly than an isolated one. With the disorder switched off the ratio is still about 10; with the repulsion switched off instead, it falls to about 3.5. Averaged over several surfaces, the ratio with disorder is about 12, so the disorder changes it only modestly. The reason is that the offset $e_i$ shifts the barriers for entry and leaving together: a site that is easy to enter receives more molecules but also loses a larger share of them before they react. If the offset acted on entry alone (a diagnostic variant, since it breaks detailed balance between arriving, hopping and leaving), the ratio would rise to 16 or 17. The compensation does not depend on hopping: with hops switched off, the ratio is about 11 with or without the disorder. The run is one realization, so the times carry sampling scatter.

In real processes of this type, temperatures of a few hundred °C, precursor pressures around 0.1 Torr and doses from tenths of a second to seconds are common as rough figures. The simulated time lies near the short end of that range, but $s$ and the barriers are rough choices, so this is no confirmation. A reaction barrier 0.1 eV higher would cut the reaction probability per arrival on a typical site, $k_{\rm react}/(k_{\rm react}+k_{\rm leave})$, from 0.27 to 0.046. If every site behaved like the typical one, the dose would take about six times longer. A smaller omission is proton tunnelling (for a rough barrier frequency of 1000 cm$^{-1}$, +26% in the reaction rate from the lowest-order correction and about +32% from the full formula for a parabolic barrier). A temperature 5 K higher raises the reaction rate by 18%, but leaving speeds up almost equally, so the reaction probability per arrival on a typical site changes by less than 1%. Intact molecules cover $2\times10^{-4}$ of the sites on average, so their bulk blocks few neighbours. Thermal decomposition, bonding to two sites and readsorption of the released amine are left out and not sized.

Devices with deep, narrow holes break the assumption of a flat surface. Up to half reaction, a fraction $p=1.0\times10^{-3}$ of impacts led to reaction. In a narrow hole of diameter $d$ and depth $L$, molecules of mean speed $v$ and density $n$ diffuse between walls with coefficient $dv/3$. The walls consume $pnv/4$ per area, and the wall area per volume is $4/d$. The steady balance $(dv/3)\,n''=(pv/d)\,n$, with no flux through the bottom, gives

$$
\frac{n_{\rm bottom}}{n_{\rm mouth}}=\frac{1}{\cosh h},\qquad h=\sqrt{3p}\,\frac{L}{d}.
$$

For $L/d=10$ the ratio is 0.87. For $L/d=50$ it is 0.13, so at this average $p$ the bottom receives about eight times less flux than the flat-surface model assumes. On the clean surface $p$ is larger, about $0.01\times0.27=2.7\times10^{-3}$ for typical sites, and the depletion is stronger. The estimate holds $p$ fixed along the hole, neglects end effects at the mouth (a few per cent here) and requires $d$ well below the free path in the gas, about 0.27 mm for pure precursor with a rough molecular diameter of 0.7 nm and shorter with a carrier gas. The factor of eight is not the factor by which the dose must grow: $p$ falls as the upper wall saturates, and the depletion fades. With $p$ following the local coverage at $L/d=50$, the flux at the bottom rises from about 0.02 of the outside value at the start to above 0.9 near 90% reaction, and the bottom reaches half reaction five to six times later than a flat surface but 90% only about 1.6 times later. For such a structure the impact flux must come from a transport calculation. The event selection stays the same, since a lower flux merely moves the arrivals into lower bins.

The full bin table and the remaining values are in the numerical output.

## Table of computed values

```
SMALL CATALOGUE, rates (1/s): [1.0, 1.5, 1.9, 2.0, 3.7, 10.0, 11.0]
total rate 31.1 1/s, mean trials 1.4791
chance of the 10.0 1/s event: 0.3215
frequency test: 49 events, 100000 draws, chi-square 31.5, p = 0.969
TRIALS, rates even in logarithm over 20 factors of two
  1000 events: 20 bins, mean trials 1.438
  100000 events: 20 bins, mean trials 1.391
  large-catalogue limit 2 ln 2 = 1.386
  all rates on lower edges: mean trials 1.999
FOUR SITES, arrival rate raised 1000-fold, 1000 runs
  mean completion time: exact 116.83 us, simulated 116.06 +- 2.16 us
  mean hops: exact 43.42, simulated 44.74 +- 0.90
  clock advanced at every trial: 158.98 us
SiO2 EXAMPLE: 40 x 40 sites, spacing 0.5 nm, T 573.15 K, kT 0.04939 eV
  pressure 0.1 Torr, mass 131.3 u, access factor 0.01, prefactor 1e+13 1/s
  barriers: leave 0.90, react 0.95, hop 0.83 eV
  repulsion 0.03 eV per neighbour, disorder 0.05 eV
  impacts per site 3.201e+04 1/s, typical arrival 320.1 1/s
  typical rate, leave: 1.220e+05 1/s
  typical rate, react: 4.431e+04 1/s
  typical rate, hop, each direction: 5.032e+05 1/s
BINS near half reaction, with an intact molecule present
  from (1/s)  to (1/s)  members  total (1/s)  mean trials
           2         4        3          9.4        1.283
           4         8       18        116.2        1.239
           8        16       56        694.5        1.290
          16        32      122       2916.6        1.339
          32        64      173       8229.1        1.345
          64       128      177      16568.0        1.367
         128       256      129      23246.8        1.421
         256       512       88      31485.9        1.431
         512      1024       25      18168.5        1.409
        1024      2048        8      11998.7        1.365
       32768     65536        1      56974.9        1.150
       65536    131072        1     123918.0        1.058
     2097152   4194304        2    4359890.5        1.924
  events 803, distinct rates 802, total rate 4.6542e+06 1/s
  mean trials: binned 1.879, single ceiling 376.1
WHOLE RUN: 91785 events: 8392 arrivals, 6952 departures, 1440 reactions, 75001 hops
  trials per event 1.4387, predicted 1.4345, most in one selection 14
  largest relative drift of a bin total 2.8e-13
  time to half reaction 15.51 ms, to 90% 176.47 ms
NEGLECTED EFFECTS (rough sizes)
  mean intact coverage 1.83e-04, neighbour sites blocked at most 7.33e-04
  tunnelling at 1000 1/cm: reaction rate +26%
  5 K hotter: reaction rate +18%
  barrier error 0.1 eV: rate factor 7.6
  mean reaction probability per impact 1.01e-03
  free path 0.273 mm, pressure drop over 1 cm: 2.8%
```
